# Purge time in pulsed growth from precursor overlap in a well-mixed reactor: a program that tests the result

```python
# Result under test: purge time of a well-mixed reactor with pulsed precursors A, B.
#   t_p = tau*ln((1 + sqrt(1 + 4*a*b*r^2))/(2*r)),  zero if r >= 1/(1 - a*b)
#   tau = V/Q residence time; a, b = exp(-pulse length/tau) for A and B
#   r = f*g/H: f allowed parasitic/self-limited growth ratio, g growth per cycle,
#   H = eta*Omega*(V/S)*k*tau*cA*cB*(1-a)*(1-b): parasitic thickness scale
#   k rate constant of A+B, eta deposited fraction, Omega volume per unit,
#   S internal area, cA and cB inlet densities. Precursor consumption neglected.
# The reactor balances are integrated numerically and compared with the formulas.
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import brentq


def integrated_overlap(pulse_a, gap_1, pulse_b, gap_2, loss_a=0.0, loss_b=0.0,
                       wall=0.0, dead=0.0, exchange=5.0):
    """Integral of nA*nB over one repeating cycle, from the balances.
    Times in tau, densities in inlet values. loss_a, loss_b: reaction losses;
    wall: first-order uptake; dead: dead volume/V; exchange: its time constant."""
    period = pulse_a + gap_1 + pulse_b + gap_2
    memory = 30.0 + (30.0 * exchange if dead > 0 else 0.0)
    state = np.zeros(5)
    segments = [(pulse_a, 1, 0), (gap_1, 0, 0), (pulse_b, 0, 1), (gap_2, 0, 0)]
    for _ in range(math.ceil(memory / period) + 1):
        state[4] = 0.0
        for duration, in_a, in_b in segments:
            if duration <= 0:
                continue

            def balance(t, y, in_a=in_a, in_b=in_b):
                na, nb, da, db, _ = y
                pair = na * nb
                return [in_a - na - loss_a * pair - wall * na
                        + dead * (da - na) / exchange,
                        in_b - nb - loss_b * pair - wall * nb
                        + dead * (db - nb) / exchange,
                        (na - da) / exchange, (nb - db) / exchange, pair]

            solution = solve_ivp(balance, (0, duration), state, method="DOP853",
                                 rtol=1e-9, atol=1e-13)
            assert solution.success
            state = solution.y[:, -1].copy()
    return state[4]


def formula_overlap(pulse_a, gap_1, pulse_b, gap_2):
    period = pulse_a + gap_1 + pulse_b + gap_2
    filling = (1 - math.exp(-pulse_a)) * (1 - math.exp(-pulse_b))
    return (0.5 * filling * (math.exp(-gap_1) + math.exp(-gap_2))
            / (1 - math.exp(-period)))


def formula_purge(r, ab):
    """Purge time in units of tau."""
    if r >= 1 / (1 - ab):
        return 0.0
    return math.log((1 + math.sqrt(1 + 4 * ab * r * r)) / (2 * r))


# Overlap formula, including short cycles and unequal purges
for case in [(0.4, 0.3, 0.7, 0.5), (1.0, 2.0, 0.5, 4.0), (0.5, 0.0, 0.8, 0.0)]:
    assert math.isclose(integrated_overlap(*case), formula_overlap(*case),
                        rel_tol=1e-6)

# Single A pulse, then single B pulse: a very long second purge isolates them
single = integrated_overlap(0.8, 1.5, 0.6, 40.0)
single_formula = 0.5 * (1 - math.exp(-0.8)) * (1 - math.exp(-0.6)) * math.exp(-1.5)
assert math.isclose(single, single_formula, rel_tol=1e-6)

# Shifting time from one purge to the other
shift = 1.0
equal = integrated_overlap(1.0, 3.0, 1.0, 3.0)
unequal = integrated_overlap(1.0, 3.0 - shift, 1.0, 3.0 + shift)
shift_factor = unequal / equal
assert math.isclose(shift_factor, math.cosh(shift), rel_tol=1e-6)

# Short-purge case: memory of earlier cycles matters
short_pulse, short_r = 0.5, 0.5
short_ab = math.exp(-2 * short_pulse)
short_target = short_r * (1 - math.exp(-short_pulse)) ** 2
short_root = brentq(lambda x: integrated_overlap(short_pulse, x, short_pulse, x)
                    - short_target, 0.2, 2.0, xtol=1e-8)
short_formula = formula_purge(short_r, short_ab)
short_simple = math.log(1 / short_r)
assert abs(short_root - short_formula) < 1e-5
assert short_root > short_simple + 0.01
# Above the threshold in r even zero purge meets the target
no_purge_r = 1.01 / (1 - short_ab)
assert formula_purge(no_purge_r, short_ab) == 0.0
assert (integrated_overlap(short_pulse, 0, short_pulse, 0)
        < no_purge_r * (1 - math.exp(-short_pulse)) ** 2)

# Worked example: round model parameters in SI units, except the flow in sccm
volume, area = 5e-3, 0.5
pressure, temperature, flow_sccm = 100.0, 500.0, 500.0
partial_a, partial_b = 1.0, 2.0
pulse = 0.5
rate_constant, deposited, unit_volume = 1e-20, 0.5, 4e-29
growth, allowed = 1e-10, 1e-3

molecules_per_s = (flow_sccm * 1e-6 / 60 * const.atm
                   / (const.k * const.zero_Celsius))
flow = molecules_per_s * const.k * temperature / pressure
tau = volume / flow
c_a = partial_a / (const.k * temperature)
c_b = partial_b / (const.k * temperature)
x_pulse = pulse / tau
a = b = math.exp(-x_pulse)
thickness_unit = (deposited * unit_volume * volume / area
                  * rate_constant * tau * c_a * c_b)
H = thickness_unit * (1 - a) * (1 - b)
r = allowed * growth / H
x_purge = formula_purge(r, a * b)
purge = tau * x_purge
simple_purge = tau * math.log(1 / r)
cycle = 2 * (pulse + purge)

# Purge time by root search on the integrated overlap
target = allowed * growth / thickness_unit
x_root = brentq(lambda x: math.log(
    integrated_overlap(x_pulse, x, x_pulse, x) / target), 1.0, 12.0, xtol=1e-7)
assert abs(x_root - x_purge) < 1e-5

# Separate count of molecules in SI units by small explicit time steps
dt = tau / 2000
number_a = number_b = reacted_pairs = 0.0
steps_per_cycle = round(cycle / dt)
for number in range(3):
    reacted_pairs = 0.0
    for step in range(steps_per_cycle):
        time = step * dt
        inlet_a = c_a if time < pulse else 0.0
        inlet_b = c_b if pulse + purge <= time < 2 * pulse + purge else 0.0
        reacted_pairs += dt * rate_constant * number_a * number_b / volume
        number_a += dt * flow * (inlet_a - number_a / volume)
        number_b += dt * flow * (inlet_b - number_b / volume)
counted_ratio = deposited * unit_volume * reacted_pairs / area / growth
# 1 % tolerance: first-order stepping and rounding of pulse edges
assert math.isclose(counted_ratio, allowed, rel_tol=0.01)

# One further decade of suppression
base = integrated_overlap(x_pulse, x_purge, x_pulse, x_purge)
longer_x = x_purge + math.log(10)
longer = integrated_overlap(x_pulse, longer_x, x_pulse, longer_x)
decade_factor = base / longer
assert math.isclose(decade_factor, 10, rel_tol=1e-3)

# Consumption and wall uptake lower the overlap
loss_a = rate_constant * c_b * tau
loss_b = rate_constant * c_a * tau
depleted = integrated_overlap(x_pulse, x_purge, x_pulse, x_purge, loss_a, loss_b)
uptake = 0.3
walled = integrated_overlap(x_pulse, x_purge, x_pulse, x_purge,
                            loss_a, loss_b, wall=uptake)
assert 0 < walled < depleted < base
no_purge = thickness_unit * formula_overlap(x_pulse, 0, x_pulse, 0)
no_purge_depleted = thickness_unit * integrated_overlap(
    x_pulse, 0, x_pulse, 0, loss_a, loss_b)
assert no_purge_depleted < no_purge

# A slowly exchanging dead volume defeats the single-exponential rule
# (consumption neglected; only reaction in the main volume is counted)
dead_fraction, dead_time = 0.1, 5.0
dead_base = integrated_overlap(x_pulse, x_purge, x_pulse, x_purge,
                               dead=dead_fraction, exchange=dead_time)
dead_longer = integrated_overlap(x_pulse, longer_x, x_pulse, longer_x,
                                 dead=dead_fraction, exchange=dead_time)
assert dead_base > 1.5 * base
assert dead_base / dead_longer < 5

print("INPUTS")
print(f"reactor volume: {volume*1e3:.1f} L; internal area: {area:.2f} m^2")
print(f"pressure: {pressure:.0f} Pa; temperature: {temperature:.0f} K")
print(f"carrier flow: {flow_sccm:.0f} sccm (273.15 K, 1 atm)")
print(f"partial pressures A, B: {partial_a:.1f}, {partial_b:.1f} Pa")
print(f"each pulse: {pulse:.2f} s")
print(f"rate constant k: {rate_constant:.1e} m^3/s")
print(f"deposited fraction eta: {deposited:.2f}")
print(f"volume per deposited unit: {unit_volume*1e27:.3f} nm^3")
print(f"self-limited growth per cycle g: {growth*1e12:.1f} pm")
print(f"allowed parasitic ratio f: {allowed*100:.2f} %")
print("WORKED EXAMPLE")
print(f"carrier molecules per second: {molecules_per_s:.4e} 1/s")
print(f"volume flow at reactor conditions: {flow*1e3:.3f} L/s")
print(f"residence time tau: {tau:.4f} s")
print(f"inlet densities A, B: {c_a:.4e}, {c_b:.4e} 1/m^3")
print(f"pulse length/tau: {x_pulse:.4f}; a = b: {a:.4f}")
print(f"thickness before filling factors: {thickness_unit*1e12:.3f} pm")
print(f"thickness scale H: {H*1e12:.3f} pm")
print(f"r = f g/H: {r:.5e}")
print(f"parasitic growth, no purge, no consumption: {no_purge*1e12:.3f} pm")
print(f"same with consumption: {no_purge_depleted*1e12:.3f} pm")
print(f"purge time/tau, formula: {x_purge:.5f}")
print(f"purge time/tau, root search: {x_root:.5f}")
print(f"purge time: {purge:.4f} s = {purge*1e3:.1f} ms")
print(f"formula minus simple logarithm: {(purge-simple_purge)*1e6:.3f} us")
print(f"residual factor exp(-t_p/tau): {math.exp(-x_purge):.5e}")
print(f"cycle time: {cycle:.4f} s")
print(f"parasitic ratio from molecule count: {counted_ratio*100:.4f} %")
print(f"extra purge per decade: {tau*math.log(10):.4f} s")
print(f"suppression by that extra purge: {decade_factor:.4f} times")
print("SHORT-PURGE CASE (times in tau)")
print(f"each pulse: {short_pulse:.2f}; r: {short_r:.2f}; ab: {short_ab:.4f}")
print(f"purge, formula: {short_formula:.5f}; root search: {short_root:.5f}")
print(f"purge, simple logarithm: {short_simple:.5f}")
print("LIMITS OF THE MODEL")
print(f"shift between purges: {shift:.1f} tau; overlap x {shift_factor:.4f}")
print(f"k cB tau: {loss_a:.4f}; k cA tau: {loss_b:.4f} (dimensionless)")
print(f"parasitic ratio with consumption: {allowed*depleted/base*100:.4f} %")
print(f"wall uptake rate: {uptake:.2f} /tau")
print(f"ratio with consumption and uptake: {allowed*walled/base*100:.4f} %")
print(f"dead volume: {dead_fraction*100:.0f} % of V; exchange: {dead_time:.0f} tau")
print(f"ratio with dead volume, no consumption: {allowed*dead_base/base*100:.4f} %")
print(f"its suppression by tau ln 10 more: {dead_base/dead_longer:.3f} times")
print("every check passed")
```

Output:

```
INPUTS
reactor volume: 5.0 L; internal area: 0.50 m^2
pressure: 100 Pa; temperature: 500 K
carrier flow: 500 sccm (273.15 K, 1 atm)
partial pressures A, B: 1.0, 2.0 Pa
each pulse: 0.50 s
rate constant k: 1.0e-20 m^3/s
deposited fraction eta: 0.50
volume per deposited unit: 0.040 nm^3
self-limited growth per cycle g: 100.0 pm
allowed parasitic ratio f: 0.10 %
WORKED EXAMPLE
carrier molecules per second: 2.2390e+20 1/s
volume flow at reactor conditions: 15.456 L/s
residence time tau: 0.3235 s
inlet densities A, B: 1.4486e+20, 2.8972e+20 1/m^3
pulse length/tau: 1.5456; a = b: 0.2132
thickness before filling factors: 27.153 pm
thickness scale H: 16.810 pm
r = f g/H: 5.94879e-03
parasitic growth, no purge, no consumption: 17.610 pm
same with consumption: 10.709 pm
purge time/tau, formula: 5.12457
purge time/tau, root search: 5.12457
purge time: 1.6578 s = 1657.8 ms
formula minus simple logarithm: 0.520 us
residual factor exp(-t_p/tau): 5.94878e-03
cycle time: 4.3155 s
parasitic ratio from molecule count: 0.0999 %
extra purge per decade: 0.7449 s
suppression by that extra purge: 10.0000 times
SHORT-PURGE CASE (times in tau)
each pulse: 0.50; r: 0.50; ab: 0.3679
purge, formula: 0.77453; root search: 0.77453
purge, simple logarithm: 0.69315
LIMITS OF THE MODEL
shift between purges: 1.0 tau; overlap x 1.5431
k cB tau: 0.9372; k cA tau: 0.4686 (dimensionless)
parasitic ratio with consumption: 0.0755 %
wall uptake rate: 0.30 /tau
ratio with consumption and uptake: 0.0096 %
dead volume: 10 % of V; exchange: 5 tau
ratio with dead volume, no consumption: 0.2696 %
its suppression by tau ln 10 more: 2.222 times
every check passed
```
